# Core density in the exchange kernel for a nickel 3d shell: verification in Python

```python
"""
Result under test: the LDA exchange kernel f_x(n) = -(1/3)(3/pi)^(1/3) n^(-2/3)
is too large in magnitude when the core density is omitted from n.
For a 3d shell the error of K = integral rho^2 f_x(n) d3r comes mainly from
the overlap with 3s and 3p, not from the immediate neighbourhood of the nucleus.
PAW one-centre terms repair it, apart from the core tail outside the sphere.

Symbols (Hartree atomic units): n total density, n_v valence (3d,4s) density,
rho density of one spherically averaged 3d electron, r_c sphere radius.
Atom: Ni, fixed [Ar]3d8 4s2, nonrelativistic, spin-unpolarized,
exchange-only LDA, even-tempered Gaussian basis on a logarithmic radial grid.
Numerical errors are about 0.1 hartree in the total energy, 0.2 hartree in the
kinetic energy and 1 percent in the matrix elements with pseudo densities.
The latter also depend strongly on r_c and on the form of the pseudo orbitals.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh
from scipy.special import spherical_jn

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z = 28
OCCUPATIONS = {0: [2, 2, 2, 2], 1: [6, 6], 2: [8]}
EXPONENTS = {0: 0.02 * 2.1 ** np.arange(24),
             1: 0.05 * 2.1 ** np.arange(18),
             2: 0.05 * 2.1 ** np.arange(14)}
x = np.linspace(np.log(1e-6), np.log(40.0), 4000)
r = np.exp(x)
dr = r * (x[1] - x[0])
volume = 4 * np.pi * r**2 * dr


def integrate(f):
    return np.sum(volume * f)


def hartree_potential(n):
    inner = cumulative_trapezoid(4 * np.pi * r**3 * n, x, initial=0)
    outer = cumulative_trapezoid(4 * np.pi * r**2 * n, x, initial=0)
    return inner / r + outer[-1] - outer


def exchange_energy(n):
    return -0.75 * (3 / np.pi) ** (1 / 3) * integrate(n ** (4 / 3))


def exchange_potential(n):
    return -(3 / np.pi) ** (1 / 3) * n ** (1 / 3)


def exchange_kernel(n):
    return -(3 / np.pi) ** (1 / 3) / 3 * n ** (-2 / 3)


def matrix_element(pair, n):
    return integrate(pair**2 * exchange_kernel(n))


# Radial basis u = r R, with overlap and kinetic matrices by quadrature
basis, overlap, kinetic, norms = {}, {}, {}, {}
for l, alpha in EXPONENTS.items():
    u = r ** (l + 1) * np.exp(-alpha[:, None] * r**2)
    norms[l] = 1 / np.sqrt(np.sum(u**2 * dr, axis=1))
    u = u * norms[l][:, None]
    du = ((l + 1) / r - 2 * alpha[:, None] * r) * u
    basis[l] = u
    overlap[l] = (u * dr) @ u.T
    kinetic[l] = 0.5 * ((du * dr) @ du.T
                        + l * (l + 1) * (u * dr / r**2) @ u.T)


def solve_orbitals(potential):
    coefficients, shells, energies, t_total = {}, {}, {}, 0.0
    for l, occupations in OCCUPATIONS.items():
        u = basis[l]
        h = kinetic[l] + (u * dr * potential) @ u.T
        e, c = eigh(h, overlap[l])
        for k, occupation in enumerate(occupations):
            label = (k + l + 1, l)
            coefficients[label] = c[:, k]
            energies[label] = e[k]
            orbital = c[:, k] @ u
            shells[label] = occupation * orbital**2 / (4 * np.pi * r**2)
            t_total += occupation * c[:, k] @ kinetic[l] @ c[:, k]
    return coefficients, shells, energies, t_total


# Self-consistent atom, started from a screened nuclear potential
screen = 1 / (2.6 * np.expm1(r / 0.7) + 1)
_, shells, _, _ = solve_orbitals(-((Z - 1) * screen + 1) / r)
density = sum(shells.values())
converged = False
for iteration in range(400):
    v = -Z / r + hartree_potential(density) + exchange_potential(density)
    coefficients, shells, energies, t_total = solve_orbitals(v)
    new_density = sum(shells.values())
    change = integrate(abs(new_density - density))
    if change < 1e-8:
        converged = True
        break
    density = density + 0.3 * (new_density - density)
assert converged
n = new_density
e_total = (t_total - Z * integrate(n / r)
           + 0.5 * integrate(n * hartree_potential(n)) + exchange_energy(n))
virial_error = abs(e_total / t_total + 1)
assert virial_error < 1e-4
assert energies[(3, 2)] < 0 and energies[(4, 0)] < 0

# Exchange energy per electron of the uniform gas from its exchange hole
k_f = 1.3
n_gas = k_f**3 / (3 * np.pi**2)


def hole_integrand(s):
    hole = -0.5 * n_gas * (3 * spherical_jn(1, k_f * s) / (k_f * s)) ** 2
    return 0.5 * 4 * np.pi * s * hole


e_hole = quad(hole_integrand, 1e-8, 200, limit=1000)[0]
e_gas = -3 * k_f / (4 * np.pi)
# the finite upper limit leaves a relative tail of order 1e-5
assert abs(e_hole / e_gas - 1) < 1e-4

# Valence, semicore and pseudo densities
rho = shells[(3, 2)] / 8
n_v = shells[(3, 2)] + shells[(4, 0)]
n_semi = n_v + shells[(3, 0)] + shells[(3, 1)]
r_c = 2.0


def pseudize(label):
    """Continue log(R/r^l) inside r_c as a quadratic in r^2."""
    l = label[1]
    alpha = EXPONENTS[l]
    terms = coefficients[label] * norms[l] * np.exp(-alpha * r_c**2)
    s0, s1, s2 = terms.sum(), -(alpha * terms).sum(), (alpha**2 * terms).sum()
    slope = s1 / s0
    curvature = s2 / s0 - slope**2
    t = r**2 - r_c**2
    inside = r < r_c
    log_r = np.log(abs(s0)) + slope * t + 0.5 * curvature * t**2
    radial = r[inside] ** l * np.exp(log_r[inside])
    result = shells[label] / OCCUPATIONS[l][label[0] - l - 1]
    result[inside] = radial**2 / (4 * np.pi)
    return result


rho_ps = pseudize((3, 2))
n_ps = 8 * rho_ps + 2 * pseudize((4, 0))
ps_norm = integrate(rho_ps)
assert ps_norm < 1

# Matrix elements of the kernel
k_full = matrix_element(rho, n)
k_val = matrix_element(rho, n_v)
k_semi = matrix_element(rho, n_semi)
k_ps_kernel = matrix_element(rho, n_ps)
k_ps_all = matrix_element(rho_ps, n_ps)

# Kernel matrix elements from second differences of the energy functional
step = 0.05
fd_errors = []
for reference, k_value in ((n, k_full), (n_v, k_val)):
    second = (exchange_energy(reference + step * rho)
              - 2 * exchange_energy(reference)
              + exchange_energy(reference - step * rho)) / step**2
    fd_errors.append(abs(second / k_value - 1))
assert max(fd_errors) < 1e-4

# Radial origin of the error and the role of the semicore shells
excess = volume * rho**2 * (exchange_kernel(n) - exchange_kernel(n_v))
build_up = np.cumsum(excess) / np.sum(excess)
share_near = np.interp(0.1, r, build_up)
r_10, r_half, r_90 = np.interp([0.1, 0.5, 0.9], build_up, r)
left_over = (k_semi - k_full) / (k_val - k_full)
assert k_val / k_full > 1.1
assert share_near < 0.05
assert 0 < left_over < 0.3
assert abs(k_ps_kernel) > abs(k_val)

# One-centre terms replace the pseudo kernel inside the sphere
inside = r < r_c
one_centre = np.sum((volume * (rho**2 * exchange_kernel(n)
                               - rho_ps**2 * exchange_kernel(n_ps)))[inside])
k_paw = k_ps_all + one_centre
assert abs(k_paw / k_full - 1) < 0.01
assert abs(k_paw - k_full) < 0.1 * abs(k_val - k_full)

# Scale of exchange against the Coulomb interaction; the ratios |f|q^2/4pi
# describe a uniform model with the constant kernel mean f_x (weighted by rho^2),
# and are not estimates for nickel
hartree_self = integrate(rho * hartree_potential(rho))
rho_square = integrate(rho**2)

print("Ni atom, [Ar]3d8 4s2, exchange-only LDA, spin-unpolarized")
print(f"total energy = {e_total:.3f} hartree")
print(f"kinetic energy = {t_total:.3f} hartree")
print(f"virial error |E/T+1| = {virial_error:.1e}")
print(f"3d eigenvalue = {energies[(3, 2)]:.4f} hartree")
print(f"4s eigenvalue = {energies[(4, 0)]:.4f} hartree")
print(f"mean radius of 3d = {integrate(rho * r):.3f} bohr")
print(f"gas test: k_F = {k_f:.1f} 1/bohr")
print(f"gas exchange per electron, hole = {e_hole:.5f} hartree")
print(f"gas exchange per electron, formula = {e_gas:.5f} hartree")
print(f"sphere radius r_c = {r_c:.1f} bohr")
print(f"norm of pseudo 3d = {ps_norm:.4f}")
print("Densities in bohr^-3; factors = |f_x| relative to full density")
print("r(bohr)  core  valence  pseudo-val  factor(val)  factor(ps)")
for radius in (0.01, 0.1, 0.25, 0.5, 0.75, 1.0, 1.5, 2.0):
    a, b, c = [np.exp(np.interp(np.log(radius), x, np.log(d)))
               for d in (n, n_v, n_ps)]
    print(f"{radius:.2f}  {a-b:.4g}  {b:.4g}  {c:.4g}  "
          f"{(a/b)**(2/3):.3f}  {(a/c)**(2/3):.3f}")
print("Kernel matrix elements K and ratio to the full result")
for name, value in (("true pair, full density", k_full),
                    ("true pair, valence density", k_val),
                    ("true pair, valence+3s3p", k_semi),
                    ("true pair, pseudo valence", k_ps_kernel),
                    ("pseudo pair, pseudo valence", k_ps_all),
                    ("PAW sum with one-centre terms", k_paw)):
    print(f"{name}: {value:.5f} hartree, ratio {value/k_full:.4f}")
print(f"K full density = {k_full*HARTREE_EV:.3f} eV")
print(f"K valence density = {k_val*HARTREE_EV:.3f} eV")
print(f"K pseudo valence, true pair = {k_ps_kernel*HARTREE_EV:.3f} eV")
print(f"one-centre correction = {one_centre:.5f} hartree")
print(f"PAW residual = {100*(k_paw/k_full-1):.4f} percent")
print(f"largest finite-difference error = {max(fd_errors):.1e}")
print(f"share of core-omission error inside 0.1 bohr = "
      f"{100*share_near:.3f} percent")
print(f"10, 50, 90 percent of error inside = "
      f"{r_10:.3f}, {r_half:.3f}, {r_90:.3f} bohr")
print(f"error left after restoring 3s3p = {100*left_over:.2f} percent")
print(f"Hartree self-interaction of rho = {hartree_self:.5f} hartree")
print(f"|K|/Hartree, full density = "
      f"{100*abs(k_full)/hartree_self:.2f} percent")
print(f"core-omission error/Hartree = "
      f"{100*abs(k_val-k_full)/hartree_self:.2f} percent")
print(f"integral of rho^2 = {rho_square:.5f} bohr^-3")
for name, value in (("full", k_full), ("valence", k_val),
                    ("pseudo valence", k_ps_kernel)):
    mean_f = value / rho_square
    ratios = [100 * abs(mean_f) * q**2 / (4 * np.pi) for q in (0.5, 2.0)]
    print(f"{name}: mean f_x = {mean_f:.4f} hartree bohr^3; "
          f"|f|q^2/4pi at q=0.5, 2 /bohr: "
          f"{ratios[0]:.3f}, {ratios[1]:.2f} percent")
print("all tests passed")
```

Output:

```
Ni atom, [Ar]3d8 4s2, exchange-only LDA, spin-unpolarized
total energy = -1503.237 hartree
kinetic energy = 1503.320 hartree
virial error |E/T+1| = 5.6e-05
3d eigenvalue = -0.2996 hartree
4s eigenvalue = -0.1745 hartree
mean radius of 3d = 1.010 bohr
gas test: k_F = 1.3 1/bohr
gas exchange per electron, hole = -0.31035 hartree
gas exchange per electron, formula = -0.31035 hartree
sphere radius r_c = 2.0 bohr
norm of pseudo 3d = 0.3371
Densities in bohr^-3; factors = |f_x| relative to full density
r(bohr)  core  valence  pseudo-val  factor(val)  factor(ps)
0.01  8510  5.978  0.01512  126.603  6821.221
0.10  222.9  0.6656  0.01524  48.317  599.341
0.25  34.69  2.627  0.01865  5.865  158.799
0.50  3.497  2.3  0.05207  1.852  23.140
0.75  1.604  1.041  0.1128  1.862  8.191
1.00  0.4881  0.4312  0.1454  1.656  3.419
1.50  0.0335  0.09788  0.08846  1.217  1.302
2.00  0.00226  0.03429  0.03429  1.043  1.043
Kernel matrix elements K and ratio to the full result
true pair, full density: -0.01902 hartree, ratio 1.0000
true pair, valence density: -0.03465 hartree, ratio 1.8217
true pair, valence+3s3p: -0.02195 hartree, ratio 1.1538
true pair, pseudo valence: -0.30401 hartree, ratio 15.9819
pseudo pair, pseudo valence: -0.00439 hartree, ratio 0.2308
PAW sum with one-centre terms: -0.01903 hartree, ratio 1.0003
K full density = -0.518 eV
K valence density = -0.943 eV
K pseudo valence, true pair = -8.272 eV
one-centre correction = -0.01464 hartree
PAW residual = 0.0288 percent
largest finite-difference error = 3.4e-06
share of core-omission error inside 0.1 bohr = 0.027 percent
10, 50, 90 percent of error inside = 0.308, 0.609, 1.040 bohr
error left after restoring 3s3p = 18.72 percent
Hartree self-interaction of rho = 0.93701 hartree
|K|/Hartree, full density = 2.03 percent
core-omission error/Hartree = 1.67 percent
integral of rho^2 = 0.12649 bohr^-3
full: mean f_x = -0.1504 hartree bohr^3; |f|q^2/4pi at q=0.5, 2 /bohr: 0.299, 4.79 percent
valence: mean f_x = -0.2740 hartree bohr^3; |f|q^2/4pi at q=0.5, 2 /bohr: 0.545, 8.72 percent
pseudo valence: mean f_x = -2.4034 hartree bohr^3; |f|q^2/4pi at q=0.5, 2 /bohr: 4.781, 76.50 percent
all tests passed
```
